# Coupled and uncoupled mode-space equations for a tapered nanowire: a program that tests the result

```python
# Mode-space equations of a wire with varying cross-section, H = -c d2/dx2 + Hperp(x), c = hbar^2/2m.
# psi = sum phi_n(x) chi_n(rho;x);  A_mn = <m|d_x n>, B_mn = <m|d_x^2 n>, C_mn = <d_x m|d_x n>.
# Under test: -c[phi'' + 2A phi' + A' phi - C phi] + E_n phi = E phi  (coupled mode space, CMS);
# A = -A^T, B = A' - C, C = A^T A, A_mn = <m|dH/dx|n>/(E_n - E_m); closed forms for parabolic
# and hard-wall wires; local admixture phi_m/phi_n = i hbar v_n A_mn/(E_m - E_n) (modulus eta);
# first-order WKB transfer amplitude; second-order channel potential
# dU = c A^2 [1 - 4(E - E_n)/(E_m - E_n)].  UMS = uncoupled mode space.
# Reference: real-space recursive Green function (sinc DVR in y) that never uses A or C.
# Units eV, nm. Taper: hw(x) = hwL (hwR/hwL)^((1+tanh(x/L))/2), oscillator length l^2 = 2c/hw.
import numpy as np
from scipy import constants as sc
from scipy.special import eval_hermite, gammaln
from scipy.integrate import cumulative_trapezoid

def dvr(n, d, c):
    k = np.arange(n)[:, None] - np.arange(n)[None, :]
    T = 2.0 * c * (-1.0) ** k / (np.where(k == 0, 1, k) ** 2 * d * d)
    np.fill_diagonal(T, c * np.pi ** 2 / (3 * d * d))
    return T

def herm(n, y, l):
    s = y / l
    return eval_hermite(n, s) * np.exp(-s * s / 2 - 0.5 * (n * np.log(2) + gammaln(n + 1))) / (np.pi ** 0.25 * np.sqrt(l))

def Kmat(n):
    K = np.zeros((n, n))
    for i in range(n - 2):
        K[i + 2, i] = np.sqrt((i + 1) * (i + 2)) / 2
        K[i, i + 2] = -K[i + 2, i]
    return K

# ---- general identities, nonseparable 2D cross-section, dimensionless (hbar = m = 1)
ng, nl, x0, h = 16, 4, 0.4, 1e-3
g1 = np.linspace(-5, 5, ng)
T1 = dvr(ng, g1[1] - g1[0], 0.5)
T2 = np.kron(T1, np.eye(ng)) + np.kron(np.eye(ng), T1)
Y, Z = [q.ravel() for q in np.meshgrid(g1, g1, indexing="ij")]
def cross(x, ref=None):
    V = (0.5 * (1 + 0.4 * x) * Y**2 + 0.5 * (2.3 - 0.3 * x) * Z**2 + (0.2 + 0.25 * x * x) * Y * Z
         + 0.3 * x * Y + 0.02 * (Y**4 + Z**4))
    e, U = np.linalg.eigh(T2 + np.diag(V))
    if ref is not None:
        U[:, :nl] *= np.sign(np.sum(U[:, :nl] * ref[:, :nl], axis=0))
    dV = 0.2 * Y**2 - 0.15 * Z**2 + 0.5 * x * Y * Z + 0.3 * Y
    gap = e[None, :nl] - e[:, None]
    gap[np.arange(nl), np.arange(nl)] = np.inf
    return U, (U.T @ (dV[:, None] * U[:, :nl])) / gap
U0, F0 = cross(x0); Up, Fp = cross(x0 + h, U0); Um, Fm = cross(x0 - h, U0)
dU = (Up - Um)[:, :nl] / (2 * h)
A_fd, C_fd = U0[:, :nl].T @ dU, dU.T @ dU
B_fd = U0[:, :nl].T @ (Up - 2 * U0 + Um)[:, :nl] / h**2
res = [abs(A_fd + A_fd.T).max(), abs(A_fd - F0[:nl]).max(), abs(C_fd - F0.T @ F0).max(),
       abs(B_fd - ((Fp - Fm)[:nl] / (2 * h) - F0.T @ F0)).max()]
assert max(res) < 1e-5
rest = np.linalg.eigvalsh(C_fd - F0[:nl].T @ F0[:nl])
assert rest.min() > -1e-6 and rest.max() > 1e-3
print(f"2D section (dimensionless): max|A|={abs(A_fd).max():.4f}, max|B|={abs(B_fd).max():.4f}")
print(f"  largest identity residual {max(res):.1e}; eig(C-ApT Ap) {rest.min():.4f}..{rest.max():.4f}")

# ---- closed forms against quadrature (per unit l'/l and W'/W)
yy = np.linspace(-15, 15, 3001); h = 1e-5
X = np.array([herm(n, yy, 1.0) for n in range(7)])
D = np.array([(herm(n, yy, 1 + h) - herm(n, yy, 1 - h)) / (2 * h) for n in range(7)])
Kb = Kmat(11); dy0 = yy[1] - yy[0]
assert abs(X @ D.T * dy0 - Kb[:7, :7]).max() < 1e-6
Cq = D @ D.T * dy0
assert abs(Cq - (Kb.T @ Kb)[:7, :7]).max() < 1e-6
assert max(abs(Cq[n, n] - (n * n + n + 1) / 2) for n in range(7)) < 1e-6
print(f"parabolic: A20={(X @ D.T * dy0)[2, 0]:.5f} l'/l, C00={Cq[0, 0]:.5f}, C22={Cq[2, 2]:.5f} (l'/l)^2")
gx, gw = np.polynomial.legendre.leggauss(80); gx, gw = gx / 2, gw / 2
box = lambda n, W: np.sqrt(2 / W) * np.sin(n * np.pi * (gx / W + 0.5))
X = np.array([box(n, 1.0) for n in range(1, 7)])
D = np.array([(box(n, 1 + h) - box(n, 1 - h)) / (2 * h) for n in range(1, 7)])
Aq, Cq = (X * gw) @ D.T, (D * gw) @ D.T
for m in range(1, 7):
    assert abs(Cq[m - 1, m - 1] - (m * m * np.pi**2 / 12 + 0.25)) < 1e-6
    for n in range(1, 7):
        if m != n:
            assert abs(Aq[m - 1, n - 1] - (2 * m * n / (m * m - n * n) if (m + n) % 2 == 0 else 0)) < 1e-6
            wall = -0.5 * 2 * m * n * np.pi**2 * (1 + (-1) ** (m + n))   # wall slopes, each wall moves W'/2
            assert abs(Aq[m - 1, n - 1] * np.pi**2 * (n * n - m * m) - wall) < 1e-4
part = lambda N: sum((2 * k / (k * k - 1)) ** 2 for k in range(3, N + 1, 2))
assert abs(101 * (Cq[0, 0] - part(101)) / 2 - 1) < 0.03
eta_box = 2 * Aq[2, 0] / (8 * np.pi**2)
assert abs(eta_box - 3 / (16 * np.pi**2)) < 1e-7
print(f"hard wall: A31={Aq[2, 0]:.5f} W'/W, C11={Cq[0, 0]:.5f} (W'/W)^2, eta31={eta_box:.5f} kWW'")
print("  share of C11 from modes <=3,11,101: " + ", ".join(f"{part(N) / Cq[0, 0]:.4f}" for N in (3, 11, 101)))

# ---- transport
c = sc.hbar**2 / (2 * 0.2 * sc.m_e) / sc.e * 1e18
dy, nh = 0.8, 25
yg = dy * np.arange(-nh, nh + 1)
proj = {0: np.zeros((2 * nh + 1, nh + 1)), 1: np.zeros((2 * nh + 1, nh))}
proj[0][nh, 0] = 1
for i in range(1, nh + 1):
    proj[0][nh + i, i] = proj[0][nh - i, i] = 2 ** -0.5
    proj[1][nh + i, i - 1], proj[1][nh - i, i - 1] = 2 ** -0.5, -2 ** -0.5
Ty = {p: proj[p].T @ dvr(2 * nh + 1, dy, c) @ proj[p] for p in proj}
y2 = {0: yg[nh:] ** 2, 1: yg[nh + 1:] ** 2}
Hperp = lambda w, p: Ty[p] + np.diag(w * w * y2[p] / (4 * c))
def modes(w, p):
    e, U = np.linalg.eigh(Hperp(w, p))
    for k in range(5):
        U[:, k] *= np.sign(U[:, k] @ (proj[p].T @ herm(2 * k + p, yg, np.sqrt(2 * c / w))))
    return e, U

class Taper:
    def __init__(s, hwL, hwR, L, a, span=7):
        s.hwL, s.hwR, s.L, s.a = hwL, hwR, L, a
        s.n = int(round(span * L / a)); s.x = a * np.arange(-s.n, s.n + 1); s.t = c / a**2
    def hw(s, x): return s.hwL * (s.hwR / s.hwL) ** ((1 + np.tanh(x / s.L)) / 2)
    def g(s, x): return -np.log(s.hwR / s.hwL) / (4 * s.L) / np.cosh(x / s.L) ** 2   # l'/l
    def k(s, E, n, x): return np.sqrt((E - (n + 0.5) * s.hw(x)) / c)
    def beta(s, E, x): return 1j * 2 * c * s.k(E, 0, x) * s.g(x) * 2 ** -0.5 / (2 * s.hw(x))

def lead(E, e, U, t):
    q = 1 - (E - e) / (2 * t); op = abs(q) < 1; r = np.sqrt(abs(1 - q * q))
    lam = np.where(op, q + 1j * r, q - r)
    return (U * (-t * lam)) @ U.T, op, r

def solve(E, t, N, onsite, up, down, left, right):
    SL, oL, sL = lead(E, *left, t); SR, oR, sR = lead(E, *right, t)
    I = np.eye(len(SL)); g = [None] * N
    g[-1] = np.linalg.inv(E * I - onsite(N - 1) - SR)
    for j in range(N - 2, -1, -1):
        M = E * I - onsite(j) - up(j) @ g[j + 1] @ down(j)
        g[j] = np.linalg.inv(M - SL if j == 0 else M)
    src = left[1][:, oL] * (2j * t * sL[oL])
    G = g[0]; psi = [G @ src[:, 0]]
    r = (left[1][:, oL].T @ G @ src - np.eye(oL.sum())) * np.sqrt(sL[oL][:, None] / sL[oL][None, :])
    for j in range(N - 1):
        G = g[j + 1] @ down(j) @ G; psi.append(G @ src[:, 0])
    tm = (right[1][:, oR].T @ G @ src) * np.sqrt(sR[oR][:, None] / sL[oL][None, :])
    T = np.trace(1j * (SR - SR.conj().T) @ G @ (1j * (SL - SL.conj().T)) @ G.conj().T).real
    flux = abs((abs(tm) ** 2).sum(0) + (abs(r) ** 2).sum(0) - 1).max()
    return dict(t=tm, r=r, psi=psi, T=T, flux=flux)

def real_space(tp, E, p=0):
    w = tp.hw(tp.x); I = np.eye(len(Ty[p])); hop = -tp.t * I
    return solve(E, tp.t, len(w), lambda j: Hperp(w[j], p) + 2 * tp.t * I, lambda j: hop, lambda j: hop,
                 modes(w[0], p), modes(w[-1], p))

def mode_space(tp, E, p=0, M=10, kind="cms"):
    idx = p + 2 * np.arange(M); Kf = Kmat(2 * M + 4); ix = np.ix_(idx, idx)
    K, KK, I = Kf[ix], (Kf.T @ Kf)[ix], np.eye(M)
    if kind.startswith("ums"): K, KK = 0 * K, np.diag(np.diag(KK))
    if kind in ("ums", "noC"): KK = 0 * KK
    w, g, gm, t, a = tp.hw(tp.x), tp.g(tp.x), tp.g(tp.x + tp.a / 2), tp.t, tp.a
    gu, gd = (g, np.roll(g, -1)) if kind == "noAprime" else (gm, gm)
    return solve(E, t, len(w), lambda j: np.diag((idx + 0.5) * w[j] + 2 * t) + c * g[j] ** 2 * KK,
                 lambda j: -t * (I + a * gu[j] * K), lambda j: -t * (I - a * gd[j] * K),
                 ((idx + 0.5) * w[0], I), ((idx + 0.5) * w[-1], I))

def wkb(tp, E):
    x = np.linspace(tp.x[0], tp.x[-1], 8001); k0, k2 = tp.k(E, 0, x), tp.k(E, 2, x)
    f = tp.g(x) * 2 ** -0.5 * (k0 + k2) / (2 * np.sqrt(k0 * k2))
    amp = np.sum(f * np.exp(1j * cumulative_trapezoid(k0 - k2, x, initial=0))) * (x[1] - x[0])
    return abs(amp), abs(f / (k0 - k2)).max(), abs(tp.beta(E, x)).max()

E = 0.30
tp = Taper(0.05, 0.10, 2.0, 0.05)
theta = -0.5 * np.log(tp.hwR / tp.hwL) * 2 ** -0.5
print(f"m=0.2 m_e, c={c:.5f} eV nm^2, E={E:.2f} eV, hw={tp.hwL:.3f}->{tp.hwR:.3f} eV, DVR dy={dy} nm")
print(f"l={np.sqrt(2 * c / tp.hwL):.4f}->{np.sqrt(2 * c / tp.hwR):.4f} nm, theta=int A20 dx={theta:.4f}")
for lab, xx in (("left", -1e2), ("centre", 0.0), ("right", 1e2)):
    print(f"  {lab}: hw={tp.hw(xx):.5f} eV, k0={tp.k(E, 0, xx):.4f}, k2={tp.k(E, 2, xx):.4f} 1/nm")
S = modes(tp.hw(-tp.a / 2), 0)[1].T @ modes(tp.hw(tp.a / 2), 0)[1]
A_S, C_S = (S[1, 0] - S[0, 1]) / (2 * tp.a), 2 * (1 - S[0, 0]) / tp.a**2
assert abs(A_S / (tp.g(0) * 2 ** -0.5) - 1) < 2e-3 and abs(C_S / (tp.g(0) ** 2 / 2) - 1) < 2e-3
print(f"slice overlap L=2, a=0.05 nm: A20={A_S:.5f} 1/nm, C00={C_S:.6f} 1/nm^2, c*C00={c * C_S * 1e3:.3f} meV")

print("L/nm a/nm eta_max 2eta_f P02real P02cms P02wkb T_real T_cms T_ums")
P, ETA = {}, {}
for L in (0.5, 2.0, 5.0, 10.0):
    tp = Taper(0.05, 0.10, L, min(0.1, L / 40))
    R = [real_space(tp, E, p) for p in (0, 1)]; Cm = [mode_space(tp, E, p) for p in (0, 1)]
    Tu = sum(mode_space(tp, E, p, 3, "ums")["T"] for p in (0, 1))
    for p in (0, 1):   # tolerance: the two x-discretisations differ at O(a^2)
        assert abs(R[p]["t"] - Cm[p]["t"]).max() < 1e-3 and abs(R[p]["r"] - Cm[p]["r"]).max() < 1e-3
        assert R[p]["flux"] < 1e-9 and Cm[p]["flux"] < 1e-9
    Tr = R[0]["T"] + R[1]["T"]; Tc = sum((abs(q["t"]) ** 2).sum() for q in Cm)
    assert abs(Tr - Tc) < 1e-3
    aw, etaf, ETA[L] = wkb(tp, E); P[L] = abs(R[0]["t"][1, 0]) ** 2
    assert np.sqrt(P[L]) < 2 * etaf
    print(f"{L:4.1f} {tp.a:.4f} {ETA[L]:.4f} {2 * etaf:.4f} {P[L]:.3e} {abs(Cm[0]['t'][1, 0])**2:.3e} "
          f"{aw**2:.3e} {Tr:.5f} {Tc:.5f} {Tu:.5f}")
    if L == 2.0:
        assert abs(Tr - Tu) < P[L] / 5
    if L == 0.5:
        conv = [abs(mode_space(tp, E, 0, M)["t"][1, 0]) ** 2 for M in (2, 3, 5, 10)]
        assert abs(conv[3] - P[L]) < abs(conv[0] - P[L])
        eC = abs(mode_space(tp, E, 0, 10, "noC")["t"] - R[0]["t"]).max()
        eF = mode_space(tp, E, 0, 10, "noAprime")["flux"]
        e0 = abs(Cm[0]["t"] - R[0]["t"]).max()
        assert eC > 1e-2 and eF > 1e-4
assert P[10.0] < ETA[10.0] ** 2 / 2 and P[10.0] / P[5.0] < 0.1
print("L=0.5 nm P02 with 2,3,5,10 even modes: " + ", ".join(f"{q:.5f}" for q in conv))
print(f"L=0.5 nm max|dt|: CMS {e0:.1e}, without C {eC:.3f}; flux error without A' {eF:.4f}")

print("weak taper hw=0.050->0.054 eV: L/nm xi |t20|real |t20|wkb |t20|sinh eta_max")
for L in (0.5, 2.0, 5.0, 10.0):
    tp = Taper(0.05, 0.054, L, min(0.05, L / 40))
    tr = abs(real_space(tp, E)["t"][1, 0]); aw, _, em = wkb(tp, E)
    k0, k2 = tp.k(E, 0, 0.0), tp.k(E, 2, 0.0); xi = np.pi * (k0 - k2) * L / 2
    thw = 0.5 * np.log(tp.hwR / tp.hwL) * 2 ** -0.5
    cf = thw * (k0 + k2) / (2 * np.sqrt(k0 * k2)) * xi / np.sinh(xi)
    assert abs(aw / tr - 1) < 0.03 and abs(cf / tr - 1) < 0.04
    print(f"  {L:4.1f} {xi:.3f} {tr:.5f} {aw:.5f} {cf:.5f} {em:.5f}")
print(f"  |theta|={thw:.5f}, centre k0={k0:.4f}, k2={k2:.4f} 1/nm")

def admixture(tp, R, j):
    ph = modes(tp.hw(tp.x[j]), 0)[1].T @ R["psi"][j]
    return ph[1] / ph[0]
def profile_error(tp, R, E):
    js = [j for j in range(0, len(tp.x), 40) if abs(tp.x[j]) < 3 * tp.L]
    b0 = tp.beta(E, tp.x[js])
    return abs(np.array([admixture(tp, R, j) for j in js]) - b0).max() / abs(b0).max()

tp = Taper(0.05, 0.10, 20.0, 0.1, 6)
err20 = profile_error(tp, real_space(tp, E), E)
print("L=40 nm: centre admixture Im(phi2/phi0); phases of t00 relative to UMS in mrad")
for hR, En, a in ((0.10, 0.30, 0.1), (0.10, 0.11, 0.2), (0.055, 0.031, 0.2)):
    tp = Taper(0.05, hR, 40.0, a, 6); R = real_space(tp, En)
    b, b0 = admixture(tp, R, tp.n), tp.beta(En, 0.0)
    assert abs(b.imag / b0.imag - 1) < 0.04
    tu = mode_space(tp, En, 0, 1, "ums")["t"][0, 0]
    ph, phC = np.angle(R["t"][0, 0] / tu), np.angle(mode_space(tp, En, 0, 1, "umsC")["t"][0, 0] / tu)
    w = tp.hw(tp.x)
    dUn = c * tp.g(tp.x) ** 2 / 2 * (1 - 4 * (En - w / 2) / (2 * w))
    phF = -np.sum(dUn / (2 * c * tp.k(En, 0, tp.x))) * a
    assert abs(phF / ph - 1) < 0.05
    ratio = (En - tp.hw(0.0) / 2) / (2 * tp.hw(0.0))
    assert (abs(ph - phC) < abs(ph)) == (ratio < 0.125)
    print(f"  hwR={hR:.3f} E={En:.3f} eV a={a} nm: real {b.imag:.5f}, formula {b0.imag:.5f}")
    print(f"    (E-E0)/(E2-E0)={ratio:.3f}; real {ph * 1e3:.4f}, dU formula {phF * 1e3:.4f}, C only {phC * 1e3:.4f}")
    if En == 0.30:
        err40 = profile_error(tp, R, En)
assert err40 < 0.15 and 1.5 < err20 / err40 < 2.7
print(f"relative profile error of admixture, E=0.30 eV: L=20 nm {err20:.3f}, L=40 nm {err40:.3f}")
print("done: every assertion held")
```

Printed output:

```
2D section (dimensionless): max|A|=0.3034, max|B|=0.6653
  largest identity residual 4.0e-07; eig(C-ApT Ap) 0.0005..0.3165
parabolic: A20=0.70711 l'/l, C00=0.50000, C22=3.50000 (l'/l)^2
hard wall: A31=0.75000 W'/W, C11=1.07247 (W'/W)^2, eta31=0.01900 kWW'
  share of C11 from modes <=3,11,101: 0.5245, 0.8442, 0.9817
m=0.2 m_e, c=0.19050 eV nm^2, E=0.30 eV, hw=0.050->0.100 eV, DVR dy=0.8 nm
l=2.7604->1.9519 nm, theta=int A20 dx=-0.2451
  left: hw=0.05000 eV, k0=1.2015, k2=0.9585 1/nm
  centre: hw=0.07071 eV, k0=1.1787, k2=0.8043 1/nm
  right: hw=0.10000 eV, k0=1.1456, k2=0.5123 1/nm
slice overlap L=2, a=0.05 nm: A20=-0.06126 1/nm, C00=0.003753 1/nm^2, c*C00=0.715 meV
L/nm a/nm eta_max 2eta_f P02real P02cms P02wkb T_real T_cms T_ums
 0.5 0.0125 0.8047 1.3963 5.307e-02 5.307e-02 6.100e-02 2.95253 2.95253 2.93201
 2.0 0.0500 0.2012 0.3491 3.774e-02 3.774e-02 3.860e-02 2.99880 2.99880 2.99853
 5.0 0.1000 0.0805 0.1396 7.279e-03 7.279e-03 7.184e-03 3.00000 3.00000 3.00000
10.0 0.1000 0.0402 0.0698 2.486e-04 2.486e-04 2.457e-04 3.00000 3.00000 3.00000
L=0.5 nm P02 with 2,3,5,10 even modes: 0.05416, 0.05358, 0.05307, 0.05307
L=0.5 nm max|dt|: CMS 2.2e-05, without C 0.138; flux error without A' 0.4252
weak taper hw=0.050->0.054 eV: L/nm xi |t20|real |t20|wkb |t20|sinh eta_max
   0.5 0.200 0.02718 0.02722 0.02722 0.11969
   2.0 0.799 0.02467 0.02469 0.02469 0.02992
   5.0 1.998 0.01512 0.01513 0.01513 0.01197
  10.0 3.996 0.00404 0.00404 0.00403 0.00598
  |theta|=0.02721, centre k0=1.1993, k2=0.9449 1/nm
L=40 nm: centre admixture Im(phi2/phi0); phases of t00 relative to UMS in mrad
  hwR=0.100 E=0.300 eV a=0.1 nm: real -0.00979, formula -0.00973
    (E-E0)/(E2-E0)=1.871; real 1.4015, dU formula 1.3970, C only -0.2129
  hwR=0.100 E=0.110 eV a=0.2 nm: real -0.00515, formula -0.00517
    (E-E0)/(E2-E0)=0.528; real 0.4548, dU formula 0.4542, C only -0.4025
  hwR=0.055 E=0.031 eV a=0.2 nm: real -0.00024, formula -0.00024
    (E-E0)/(E2-E0)=0.046; real -0.0246, dU formula -0.0246, C only -0.0300
relative profile error of admixture, E=0.30 eV: L=20 nm 0.163, L=40 nm 0.072
done: every assertion held
```
